\section*{Lévy Energy Loss and Its Quadratic Peak in Thin Layers, part 2}

An ion crosses a layer of thickness $x$ containing $N$ atoms per unit volume. In each collision it gives an energy $T$ to a target atom. We seek the most probable value $\Delta_p$ of the summed loss $\Delta$ to recoiling atoms, which leaves out energy given to electrons. The power model takes
\begin{equation}
d\sigma=C\,T^{-3/2}\,dT,\qquad 0<T<\infty .
\label{eq:cross}
\end{equation}
It assumes randomly placed atoms, a straight path, and a strength $C$ that keeps its initial value, so the relative energy loss must be small. With $a=NxC$, the mean number of recoils in $dT$ is $\nu(T)\,dT=aT^{-3/2}dT$. The number above $T$ is Poisson distributed with mean $2a/\sqrt T$. Here $C$ has the unit of area times the square root of energy, and $a^2$ is an energy.

The loss has the one-sided L\'evy density $f(\Delta)=a\Delta^{-3/2}\exp(-\pi a^2/\Delta)$, with infinite mean. Its Laplace transform, with variable $s$, is $F(s)=\int_0^\infty f(\Delta)e^{-s\Delta}d\Delta=e^{-K(s)}$, where $K(s)=\int_0^\infty(1-e^{-sT})\nu(T)\,dT=2a\sqrt{\pi s}$. The single maximum lies at
\begin{equation}
\Delta_p=\frac{2\pi}{3}a^2=\frac{2\pi}{3}(NC)^2x^2 .
\label{eq:peak}
\end{equation}
The distribution function is $P(\Delta<D)=\operatorname{erfc}(a\sqrt{\pi/D})$, so a fraction 0.083 of the ions lies below the peak.

For the more general law $d\sigma=C_mT^{-1-m}dT$ with $0<m<1$ and strength $C_m$, the substitution $T=u/s$ gives the exponent
\begin{equation}
K_m(s)=NxC_m\,s^m\int_0^\infty\frac{1-e^{-u}}{u^{1+m}}\,du ,
\label{eq:general}
\end{equation}
and the peak is proportional to $x^{1/m}$. The case $m=1/2$ is the quadratic law. It remains to see what a largest recoil energy changes, and how well the law describes a real ion.

\subsection{A largest recoil energy}

A real collision cannot transfer more than some energy $T_m$. Let $f_c$ be the loss density when recoils above $T_m$ are removed. In the untruncated model, recoils below and above $T_m$ are independent. A total loss $\Delta<T_m$ requires that none of the latter occur, which has probability $\exp(-2a/\sqrt{T_m})$. Hence $f=e^{-2a/\sqrt{T_m}}f_c$ in this range, or
\begin{equation}
f_c(\Delta)=e^{2a/\sqrt{T_m}}f(\Delta),\qquad 0<\Delta<T_m .
\label{eq:cut}
\end{equation}
The factor does not depend on $\Delta$. Truncation therefore leaves the position of a maximum below $T_m$ unchanged.

One must still exclude a higher maximum above $T_m$. The transform of $f_c$ is $F_c=e^{-K_c}$ with $K_c=\int_0^{T_m}(1-e^{-sT})\nu\,dT$. Differentiation gives
\begin{equation}
-F_c'(s)=K_c'(s)F_c(s),\qquad
K_c'(s)=\int_0^{T_m}T\nu(T)e^{-sT}dT .
\end{equation}
The left side is the transform of $\Delta f_c$, and a product of transforms belongs to a convolution. Thus
\begin{equation}
\Delta f_c(\Delta)=a\int_0^{\min(\Delta,T_m)}
T^{-1/2}f_c(\Delta-T)\,dT .
\label{eq:conv}
\end{equation}
The density $f_c$ is continuous and vanishes at infinity. To see this, set $s=-ik$: the untruncated transform has modulus $\exp(-a\sqrt{2\pi|k|})$, and removal of the hard recoils multiplies it by at most $\exp(4a/\sqrt{T_m})$. The result is integrable over $k$, which ensures both properties. So $f_c$ has a greatest value $M$, reached at some $\Delta_*$. Replacing $f_c$ under the integral by $M$ gives
\begin{equation}
\Delta_*M\le aM\int_0^{T_m}T^{-1/2}dT=2a\sqrt{T_m}\,M .
\label{eq:bound}
\end{equation}
The quantity $2a\sqrt{T_m}=K_c'(0)$ is the mean loss, now finite. If
\begin{equation}
2a<\sqrt{T_m},
\label{eq:thin}
\end{equation}
then $\Delta_*<T_m$, and Eq.~\eqref{eq:cut} places the maximum at $\Delta_p$. This is consistent, since Eq.~\eqref{eq:thin} implies $\Delta_p<\pi T_m/6$. Within the model, truncation restores a mean proportional to $x$ while the peak remains proportional to $x^2$.

The condition is sufficient, but some condition is needed. Choose $T_m=1$ and $a=1.2$ in a common energy unit. The L\'evy formula gives a peak at 3.02, beyond the mean $2a\sqrt{T_m}=2.4$, which Eq.~\eqref{eq:bound} forbids. The peak found numerically is 2.08.

For this and later numerical peaks, recoil energies are placed on a grid $jh$ with mean numbers $\lambda_j$ that preserve the mean loss of each cell. Recoils below $h/2$ enter through their mean loss. The probabilities $g_n$ of a gridded loss $nh$ have the generating function $G(z)=\exp[\sum_j\lambda_j(z^j-1)]$. From $zG'=G\sum_jj\lambda_jz^j$ one obtains the recursion
\begin{equation}
n g_n=\sum_{j=1}^{n}j\lambda_jg_{n-j},
\label{eq:grid}
\end{equation}
the discrete form of Eq.~\eqref{eq:conv}.

\subsection{The strength for an ion}

Let the ion have energy $E$, mass $M_1$ and atomic number $Z_1$, and let $M_2,Z_2$ belong to the target atom. In a head-on elastic collision the target leaves with twice the centre-of-mass velocity, so
\begin{equation}
T_m=\frac{4M_1M_2}{(M_1+M_2)^2}E .
\end{equation}
The Lindhard scattering description uses the screening radius $a_s$, the reduced energy $\varepsilon$ and the reduced transfer $t$:
\begin{align}
a_s&=\frac{0.8853\,a_0}{\sqrt{Z_1^{2/3}+Z_2^{2/3}}},\qquad
t=\varepsilon^2\frac{T}{T_m},\\
\varepsilon&=\frac{M_2E\,a_s}{(M_1+M_2)Z_1Z_2e^2}.
\end{align}
Here $a_0$ is the Bohr radius, and $e^2$ includes the factor $1/(4\pi\epsilon_0)$. The cross section is
\begin{equation}
d\sigma=\frac{\pi a_s^2}{2}\,\Phi(\sqrt t)\,t^{-3/2}dt .
\label{eq:lindhard}
\end{equation}
The power approximation with $m=1/2$ sets $\Phi=\lambda=0.327$. Since $t^{-3/2}dt=(\sqrt{T_m}/\varepsilon)T^{-3/2}dT$,
\begin{equation}
C=\frac{\pi a_s^2\lambda}{2}\frac{\sqrt{T_m}}{\varepsilon}
\propto E^{-1/2}.
\label{eq:C}
\end{equation}

\subsection{Arsenic at 40 keV in a 5 nm layer}

Take arsenic ($Z_1=33$, $M_1=74.92$ u) at $E=40\,000$ eV in amorphous silicon ($Z_2=14$, $M_2=28.09$ u), with $N=50$ nm$^{-3}$ and $x=5$ nm. The formulas above give $a_s=0.01168$ nm, $\varepsilon=0.1915$ and $T_m=31\,733$ eV, hence $\sqrt{T_m}=178.1$ eV$^{1/2}$. Then
\begin{align}
C&=\frac{\pi(0.01168)^2(0.327)}{2}\,
\frac{178.1}{0.1915}
=0.0652\ \mathrm{nm^2\,eV^{1/2}},\\
a&=50\times5\times0.0652=16.3\ \mathrm{eV^{1/2}},\\
\Delta_p&=\frac{2\pi}{3}(16.29)^2=556\ \mathrm{eV}.
\end{align}
Condition~\eqref{eq:thin} holds, as $2a=32.6$ is below 178.1, both in eV$^{1/2}$. Numerical solution of $f=f(\Delta_p)/2$ gives 243 and 1744 eV, a full width of about 1500 eV.

The factor in Eq.~\eqref{eq:cut} is $\exp(32.58/178.14)=1.20$, which raises the fraction below the peak from 0.083 to 0.100. Setting the distribution function equal to one half gives a median of 3670 eV without the limit and 2530 eV with it. The truncated mean is $32.58\times178.14\simeq5800$ eV, or 14.5\% of $E$. The thin-layer assumption is thus much better for ions near the peak than for the mean.

\subsection{Screening changes the exponent}

A more detailed form of $\Phi$, fitted to Thomas--Fermi scattering, is
\begin{equation}
\Phi(y)=\frac{1.309\,y^{1/3}}{(1+q)^{3/2}},\quad
q=\left(2.618\,y^{4/3}\right)^{2/3},\quad y=\sqrt t .
\label{eq:tf}
\end{equation}
The recursion~\eqref{eq:grid}, with 5000 steps up to $4\Delta_p$, gives these peak losses at fixed ion energy:
\begin{center}
\begin{tabular}{ccc}
$x$ (nm) & L\'evy (eV) & Thomas--Fermi (eV)\\
2.5 & 139 & 54\\
5 & 556 & 386\\
10 & 2223 & 2464
\end{tabular}
\end{center}
At 5 nm the more detailed cross section lowers the peak by 31\%. This figure belongs to the Thomas--Fermi fit, which screens weakly at large distance. Classical scattering in the Moli\`ere potential (Firsov screening length) or the ZBL potential gives about 290 or 110 eV at 5 nm and exponents near 3.4 or 3.9, with mean nuclear losses near 1200 eV/nm in both cases. For the Thomas--Fermi form the result is as follows. Its fitted thickness exponent over the three layers is 2.76, not 2. The quadratic law follows from Eq.~\eqref{eq:cross}, but this example does not satisfy that premise well enough to preserve the exponent.

The direction of the change follows from Eq.~\eqref{eq:general}. A law $T^{-1-m}$ corresponds to $\Phi\propto y^{1-2m}$. For small $y$, Eq.~\eqref{eq:tf} has $\Phi\propto y^{1/3}$, so $m=1/3$ and the peak tends to grow as $x^3$. The power $m=1/2$ needs a flat $\Phi$. Since $q\propto y^{8/9}$,
\begin{equation}
\frac{d\ln\Phi}{d\ln y}
=\frac13-\frac43\,\frac{q}{1+q},
\end{equation}
which vanishes at $q=1/3$, or $y\simeq0.14$. At the L\'evy peak for 5 nm,
\begin{equation}
y_p=\varepsilon\sqrt{\frac{\Delta_p}{T_m}}
=0.1915\sqrt{\frac{556}{31\,733}}\simeq0.025 .
\end{equation}
There $\Phi=0.346$ is close to $\lambda$, but softer recoils, which also build the peak, have a smaller $\Phi$. Agreement at one transfer is not agreement of the power.

Insertion of Eqs.~\eqref{eq:peak} and \eqref{eq:C} shows that $y_p$ is proportional to $Nx$ and independent of $E$. It would reach 0.14 near 28 nm. Even there $\Phi=0.44$ exceeds $\lambda$; without a largest recoil the Thomas--Fermi peak is about 1.6 times the L\'evy value and its local exponent about 2.15. For the 40 keV ion the truncated mean of the power model would then be about 80\% of $E$, so the layer would no longer be thin.

\subsection{The softest collisions}

In a solid, a distant encounter is shared among neighbouring atoms. A simple limit assigns each atom the area $N^{-2/3}$. By Eq.~\eqref{eq:cross}, the cross section for recoils above $T_s$ is $2C/\sqrt{T_s}$. Equating the two gives
\begin{equation}
T_s=(2CN^{2/3})^2=3.1\ \mathrm{eV}.
\end{equation}
Recoils below $T_s$ contribute a mean loss $2a\sqrt{T_s}=58$ eV. With these recoils removed and the number of the others still Poisson distributed, the recursion gives a peak at 498 eV, lower by nearly the same amount. The sign of the correction depends on that statistics. If the ion meets one atom in each step $N^{-1/3}$, the number of collisions is fixed at $n=N^{1/3}x=2a/\sqrt{T_s}\simeq18$. With $z=sT_s$, one recoil above $T_s$ has the transform $1-\sqrt{\pi z}+z+\dots$, whose logarithm is $-\sqrt{\pi z}-(\pi/2-1)z+\dots$. Multiplication by $n$ restores the exponent $-2a\sqrt{\pi s}$ and adds a shift of the loss by $+(\pi/2-1)\,2a\sqrt{T_s}=33$ eV, so the peak rises to about 589 eV. These values refer to the pure power law. For the Thomas--Fermi cross section the same limit on the area lowers the peak from 386 to 375 eV with a Poisson number and raises it to about 490 eV with 18 fixed collisions. The treatment of distant encounters is thus a real uncertainty in a layer this thin.

\subsection{Energy given to electrons}

The Lindhard--Scharff estimate of electronic stopping per atom is
\begin{equation}
S_e=8\pi e^2a_0
\frac{Z_1^{7/6}Z_2}{(Z_1^{2/3}+Z_2^{2/3})^{3/2}}
\frac{v}{v_0},
\end{equation}
where $v$ is the ion speed and $v_0$ the Bohr speed. It gives $NS_e=180$ eV/nm, or 900 eV in the layer. This is 1.6 times the L\'evy peak. If the electronic loss is treated as a fixed shift, the peak of the total loss lies at
\begin{equation}
\Delta_{\rm tot}=NS_ex+\Delta_p\simeq900+556=1456\ \mathrm{eV}.
\end{equation}
One term is linear and the other quadratic in $x$. The local exponent is therefore
\begin{equation}
\frac{d\ln\Delta_{\rm tot}}{d\ln x}
=\frac{NS_ex+2\Delta_p}{NS_ex+\Delta_p}\simeq1.38 .
\end{equation}
The two terms would be equal at $180/22.2\simeq8.1$ nm, where 22.2 eV/nm$^2$ is $\Delta_p/x^2$. In thinner layers the linear term is the larger one. These numbers use the L\'evy peak; with the Thomas--Fermi peak the total at 5 nm is about 1290 eV and the local exponent about 1.5.

The electronic loss also fluctuates. Consider silicon's four valence electrons per atom as a free gas with Fermi speed $v_F$, and let $m_e$ be the electron mass. An electron meeting the heavy ion head-on changes its speed from $v_F$ to $v_F+2v$. The largest energy gain is
\begin{equation}
\frac{m_e}{2}\left[(v_F+2v)^2-v_F^2\right]
=2m_ev(v+v_F)=8.8\ \mathrm{eV}.
\end{equation}
For independent transfers, the variance is at most this energy times the mean loss, which gives a standard deviation of at most $\sqrt{8.82\times900}\simeq89$ eV within the electron-gas model. Numerical convolution of the L\'evy density with a Gaussian of this width moves the nuclear peak from 556 to 584 eV. Inner-shell excitation is not included.

\subsection{Slowing, deflection and the real case}

Slowing raises the strength, since $C\propto E^{-1/2}$. The electronic loss $L_e=900$ eV is treated as steady, so its mean along the path is $L_e/2$. The path average of $C$ then rises by the fraction $L_e/(4E)$ to leading order, and the peak by twice that, $900/80\,000=1.1\%$.

The nuclear loss acts differently, because it is itself random. After a nuclear loss $\Delta'$ at depth $x'$, the collision rate is multiplied by $1+\Delta'/(2E)$ to first order. In the power model without a largest recoil, the average of $\Delta'e^{-s\Delta'}$ at this depth is $(x'/x)K'e^{-Kx'/x}$, where $K'=dK/ds$. The added collisions in $dx'$ contribute the factor $-K\,dx'/(2Ex)$, and the rest of the layer contributes $e^{-K(1-x'/x)}$. The transform therefore changes by
\begin{equation}
\delta F=-\frac{KK'}{2E}F\int_0^x\frac{x'}{x^2}\,dx'
=-\frac{KK'}{4E}F=-\frac{\pi a^2}{2E}F ,
\end{equation}
where $K^2=4\pi a^2s$ gives $KK'=2\pi a^2$. The density is multiplied by a constant, so to this order slowing by nuclear recoils does not move the peak.

A soft recoil has momentum squared $2M_2T$, nearly all transverse, while the ion has $2M_1E$. Each collision thus adds $M_2T/(M_1E)$ to the mean squared angle. For random azimuths the sum at the peak is
\begin{equation}
\langle\theta^2\rangle=\frac{M_2}{M_1}\frac{\Delta_p}{E},
\qquad \sqrt{\langle\theta^2\rangle}\simeq4.1^\circ .
\end{equation}
This mean square grows linearly with depth. The path excess, the depth average of $\theta^2/2$, is $\langle\theta^2\rangle/4=0.13\%$. Because the mean squared angle is proportional to the nuclear loss already suffered, the added collisions enter as in the slowing calculation above and leave the peak in place to first order.

The chosen ion, energy and density are rough values for conventional arsenic doping of silicon; the shallowest junctions use lower energies. An implanted wafer stops the ion, so the loss in one layer is not observed directly. Transmission through a free-standing layer would give the total loss, electronic part included, and not $\Delta$ alone. Among the effects sized here, screening is the largest change to the nuclear peak, $-31\%$ at 5 nm for the Thomas--Fermi form and more for more strongly screened potentials, and electronic loss shifts the total by about a further 900 eV. Short-range order makes the number of collisions in amorphous silicon less variable than the Poisson law assumes, which raises the peak. In crystalline silicon, channelling breaks the assumption of random atomic positions further; its effect is not estimated here. For these parameters 556 eV is the result of the power model, and the quadratic law should not be used as a thickness calibration.
